Mixed-isotope vibrational lines of a weakly coupled nitrogen pair in silicon

Let two nitrogen atoms, N1 and N2, occupy sites of a silicon crystal that are exchanged by inversion. The pair axis is x. Both atoms belong to a planar four-membered ring N–Si–N–Si, and y is the direction in the ring plane perpendicular to x. For either direction, u1 and u2 are the displacements of N1 and N2 measured along the same direction in space. The masses are m1 = 14.0031 u for ¹⁴N and m2 = 15.0001 u for ¹⁵N, ω is the angular frequency and z = ω². With stiffness in N/m and mass in u, z has the unit N/(m u). Wavenumbers ν = ω/(2πc₀) are in cm⁻¹, where c₀ is the speed of light.

The vibrations are taken as harmonic, and isotopic substitution changes masses but not force constants. The mirror operation y → −y is assumed to be a symmetry. Both N atoms lie on this mirror, so it survives a change of isotope and keeps x and y motion separate. Motion out of the ring plane is left out.

Collect the two N displacements of one polarization in u and all silicon displacements in s. The equations of motion are

Φ_NN u + Φ_NS s = z M_N u
Φ_SN u + Φ_SS s = z M_S s.

The second gives s = −R Φ_SN u with R = (Φ_SS − z M_S)⁻¹, provided z is not an eigenvalue of the host with the N atoms clamped. Insertion in the first gives

Φ_eff(z) u = z M_N u, Φ_eff = Φ_NN − Φ_NS R Φ_SN.

The N masses do not enter Φ_eff, so it keeps the inversion symmetry even for a mixed pair, provided the silicon masses respect that symmetry. Inversion sends (u1, u2) to (−u2, −u1), which forces equal diagonal elements. Call them A(z), the on-site stiffness, and call the off-diagonal element B(z), the coupling. Then

(A − m1 z) u1 + B u2 = 0
B u1 + (A − m2 z) u2 = 0.

For equal masses m the solutions are u1 = u2 with A + B = mz, and u1 = −u2 with A − B = mz. The in-phase motion is odd under inversion (ungerade), carries a dipole and absorbs in the infrared. The antiphase motion is even (gerade), has no dipole and is Raman-allowed.

For unequal masses the determinant must vanish:

(A − m1 z)(A − m2 z) = B².

This is exact within the harmonic model. To see what the mass difference does, put m1 = m̄ − δ, m2 = m̄ + δ, U = u1 + u2 and G = u1 − u2. The sum and difference of the two equations are

(A + B − m̄z) U + δz G = 0
(A − B − m̄z) G + δz U = 0.

The mass difference therefore mixes ungerade and gerade motion. The mixed spectrum depends on whether this mixing is strong or weak compared with the splitting that B produces.

The dependence of A on z has a mechanical meaning. Since dR/dz = R M_S R,

dΦ_eff/dz = −Φ_NS R M_S R Φ_SN.

Displace N1 by one unit and hold N2 at rest. The host responds with s = −R Φ_SN u, and the diagonal element becomes

−dA/dz = Σ M_k s_k² = μ_h > 0.

The sum runs over the silicon coordinates. Thus μ_h is the host mass carried along by one N atom, each silicon mass being weighted by its squared relative amplitude.

Define the on-site value z_i by A(z_i) = m_i z_i, and ν_i as its wavenumber. Near it

A − m_i z ≈ −μ_i (z − z_i), μ_i = m_i + μ_h(z_i).

The secular equation becomes μ1 μ2 (z − z1)(z − z2) = B². Because z is proportional to ν², z − z_i ≈ 2z_i(ν − ν_i)/ν_i. With

J_i = ν_i B(z_i)/(2 μ_i z_i)

and J the geometric mean of J1 and J2 with their common sign, this reads (ν − ν1)(ν − ν2) = J². Here B has been taken at z1 in one factor and at z2 in the other, which is allowed when it varies little between them. With Δ = ν1 − ν2 > 0 the roots are

ν± = (ν1 + ν2)/2 ± ½√(Δ² + 4J²).

The same linearization for a pure pair turns A ± B = m_i z into ν = ν_i ± J_i. The infrared line is at ν_i + J_i and the Raman line at ν_i − J_i, so J is half their separation and its sign tells which is higher.

For |J| ≪ Δ/2, expansion of the root gives ½√(Δ² + 4J²) ≈ Δ/2 + J²/Δ, hence

ν₊ ≈ ν1 + J²/Δ, ν₋ ≈ ν2 − J²/Δ.

Relative to the infrared lines of the pure pairs, and with J1 ≈ J2 ≈ J, the displacements are

upper line: −J + J²/Δ
lower line: −J − J²/Δ.

The first-order part is the same for both. It arises because a mixed line sits near the on-site position, midway between the infrared and Raman lines of the pure pair. Two conditions must therefore hold before the mixed pair shows two nearly unshifted lines. The condition |J| ≪ Δ/2 confines each vibration mainly to one N atom. In addition, |J| must not be too large compared with the linewidth, or the mixed lines will be seen as separate maxima beside the pure ones. For Lorentzian lines, equal amounts of the two isotopes and Δ of at least 2.5 full widths at half maximum, the first mixed line separates when |J| reaches about 0.6 to 0.8 of that width. The second needs a larger coupling unless Δ is many widths: about 1.5, 1.1 and 0.7 widths for Δ of 3, 4 and 10 widths.

The first condition can be written without the host mass. Differentiating A(z) = mz with respect to m gives (dA/dz − m) dz/dm = z, or dz/dm = −z/μ. For a small mass difference Δ ≈ ν(m2 − m1)/(2μ), and therefore

2|J|/Δ ≈ 2|B|/[z(m2 − m1)] ≈ (|B|/A) · 2m/(m2 − m1).

Weak coupling means |B|/A ≪ (m2 − m1)/(2m), which is about 0.034 for nitrogen. A coupling of a few per cent of the on-site stiffness is already not weak.

In the opposite limit, |J| ≫ Δ/2, the root expands as |J| + Δ²/(8|J|). For J > 0 the upper mixed line is at (ν1 + ν2)/2 + J + Δ²/(8J), close to the midpoint of the two pure infrared lines. The lower one is near the midpoint of the two Raman lines.

The strengths complete the distinction. Inversion requires the dipole, including the host's response, to have the form p = Q(u1 + u2). The linearized equations are (ν − ν_i)u_i = J_i u_j, with j the other atom. Setting u_i = √|J_i| a_i makes them symmetric:

(ν − ν1) a1 = J a2, (ν − ν2) a2 = J a1.

The normalized solutions are (cos α, sin α) for the upper line and (−sin α, cos α) for the lower, with tan 2α = 2J/Δ. If the small differences in Q and μ are ignored, the strengths are (cos α ± sin α)² = 1 ± sin 2α, where

sin 2α = 2J/√(Δ² + 4J²).

A pure infrared line has a1 = a2 = 1/√2 and strength 2 on this scale. The unit is thus half a pure line. Weak coupling gives two comparable lines. Strong coupling puts nearly all the strength in the in-phase line.

It remains to see how B can be small when the N atoms share two silicon neighbours. Let the ring bonds have stretching stiffness f and let θ be the angle between them at a shared Si atom. Each Si atom, of mass M, is also tied isotropically to a fixed crystal with stiffness K. Write h = K − Mz, c = cos θ, p = sin(θ/2) and q = cos(θ/2). The unit vectors from N1 and N2 to the upper shared Si are

e1 = (p, q), e2 = (−p, q), e1·e2 = q² − p² = c.

If r is the displacement of this Si atom, and **u**1 and **u**2 are the displacement vectors of the N atoms, its equation of motion is

(h + f e1e1ᵀ + f e2e2ᵀ) r = f e1(e1·**u**1) + f e2(e2·**u**2).

The cross terms cancel in e1e1ᵀ + e2e2ᵀ, which is diagonal with elements 2p² = 1 − c and 2q² = 1 + c. The inverse of the bracket, called g, is therefore diagonal with elements 1/[h + f(1 − c)] and 1/[h + f(1 + c)]. Let D = (h + f)² − f²c² be the product of the two denominators. Then

e1·g e2 = ½{(1 + c)[h + f(1 − c)] − (1 − c)[h + f(1 + c)]}/D = ch/D
e1·g e1 = ½{(1 + c)[h + f(1 − c)] + (1 − c)[h + f(1 + c)]}/D = [h + f(1 − c²)]/D.

Elimination of r replaces the bond stiffness f by

f − f² e1·g e1 = f[(h + f)² − f²c² − fh − f² + f²c²]/D = fh(h + f)/D

and creates a coupling −f² e1·g e2 = −f²ch/D between the two bond directions. The lower Si contributes equally to the xx and yy elements and oppositely to the xy elements, which cancel. Projection on y gives a factor 2q² = 1 + c in both A and B. Projection on x gives 2p² = 1 − c in A and −(1 − c) in B, because e1 and e2 have opposite x components. Each N atom also has an outer Si neighbour along x, with bond stiffness f_o. This adds f_o − f_o²/(h + f_o) = f_o h/(h + f_o) to A_x. Altogether

A_y = (1 + c) f h (h + f)/D
B_y = −(1 + c) f² c h/D
A_x = (1 − c) f h (h + f)/D + f_o h/(h + f_o)
B_x = (1 − c) f² c h/D.

In particular B_y/A_y = −fc/(h + f). At θ = 90° the coupling vanishes in this model: the two bonds pull the shared atom in orthogonal directions, and its response to one pull has no component along the other. Sharing a neighbour does not by itself imply strong coupling.

For a numerical case take f = 310 N/m, f_o = 290 N/m, K = 150 N/m, M = 28.0855 u and θ = 89°. These are model values, chosen to put the bands in the rough range of the real centre. The on-site positions follow from numerical solution of A(z) = m_i z. In the y band they are ν1 = 776.42 and ν2 = 760.95 cm⁻¹, with μ1 = 23.51 u and μ2 = 26.07 u. Thus Δ = 15.48 cm⁻¹. An N atom that carried no host mass would give 776.42[1 − √(m1/m2)] = 26.25 cm⁻¹, so the host motion reduces the isotope shift substantially.

The couplings are B(z1) = 5.006 and B(z2) = 5.558 N/m. Conversion of ν1 gives z1 = 35.52 N/(m u), and

J1 = 776.42 × 5.006/(2 × 23.51 × 35.52) = 2.33 cm⁻¹.

Likewise J2 = 2.38 cm⁻¹, so J = 2.35 cm⁻¹ and 2J/Δ = 0.30. The correction J²/Δ is 0.36 cm⁻¹, and the weak-coupling formula places the mixed lines at 776.78 and 760.59 cm⁻¹. Diagonalization of the full six-atom model (two N, two shared Si, two outer Si) gives 776.74 and 760.57 cm⁻¹. The pure infrared lines from the same diagonalization are at 778.72 and 763.29 cm⁻¹, so the mixed lines are displaced by −1.98 and −2.73 cm⁻¹.

For the strengths, charges of −3 on N, +2 on shared Si and +1 on outer Si were assigned, one electron per N–Si bond. Relative to half the corresponding pure line, the diagonalization gives 1.28 and 0.70; the formula gives 1.29 and 0.71.

In this model, which has no direct N–N force constant, the x band is more weakly coupled. Its on-site positions are 960.20 and 935.56 cm⁻¹, with Δ = 24.64 and J = −0.98 cm⁻¹, so that 2|J|/Δ = 0.08. The negative J puts the infrared line below the Raman line, and the mixed lines move up from the pure infrared lines, by 1.00 and 0.95 cm⁻¹.

A sample with equal, randomly distributed amounts of ¹⁴N and ¹⁵N contains 14–14, 14–15 and 15–15 pairs in the ratio 1:2:1. Give every line a Lorentzian shape of full width 6 cm⁻¹ at half maximum, a rough value, and count the maxima higher than one tenth of the strongest. With all force constants fixed, the y band changes with θ as follows; J and the displacements of the upper and lower mixed lines are in cm⁻¹.

θ = 89.9°: J = 0.24; −0.23, −0.24; 2 maxima
θ = 89°: J = 2.35; −1.98, −2.73; 2 maxima
θ = 88°: J = 4.67; −3.34, −6.02; 3 maxima
θ = 85°: J = 11.44; −5.43, −17.58; 4 maxima
θ = 70°: J = 39.71; −8.02, −76.21; 3 maxima

The doublet is lost between 89° and 88°. The three maxima at 88° are not yet the strong-coupling triplet: the lower mixed line, displaced by 6 cm⁻¹, has separated from its pure partner, while the upper one, displaced by 3 cm⁻¹, has not. At 70° the pure infrared lines are at 887.88 and 869.70 cm⁻¹ and the bright mixed line is at 879.86 cm⁻¹. This is 1.07 cm⁻¹ above their midpoint. The term Δ²/(8J), with the separation of the pure lines used for Δ, gives 18.18²/(8 × 39.71) = 1.04 cm⁻¹. At this coupling A and B change appreciably between the lines, so the linearized formula can be trusted only for the size of this shift; the closer agreement is partly accidental.

In a simple estimate, anharmonicity moves the lines far more than it moves the mixed lines relative to the pure ones. The x motion was treated as two quantum oscillators with the x-band coupling B(z1) = −2.00 N/m. The effective mass is 18.34 u for ¹⁴N; ¹⁵N adds only the difference of the N masses, because the host mass carried along is held constant. Each had a Morse potential of depth 4 eV, a chosen value, expanded to fourth order, and the Hamiltonian was diagonalized in a finite basis. The pure infrared line fell by 13.4 cm⁻¹, but the displacement of the upper mixed line stayed at 1.00 cm⁻¹ to within 0.01 cm⁻¹. An on-site potential lowers the ¹⁴N vibration by nearly the same amount whichever isotope its partner is. A term −4 cm⁻¹ × Q1²Q2², its size again chosen and with Q the displacement in units of the ¹⁴N oscillator length √(ħ/μ1ω), does connect the partners; it changed the displacement to 0.87 cm⁻¹.

The real nitrogen pair in silicon has local infrared bands at roughly 770 and 960 cm⁻¹, which the chosen springs reproduce in size. The 89° angle is not a determined structure, and the result is sensitive to it, so the model shows how the part of the coupling that passes through the shared Si atoms can be weak; it does not show that the real pair is weakly coupled. The isotropic tie of the shared Si atoms is an assumption of the same kind: if its stiffness differs between x and y, a pull along one bond also moves the atom along the other, and the coupling no longer vanishes at 90°. The real centre also lacks the assumed mirror y → −y. Tilting the outer bonds by 10° in the ring plane, with inversion kept, changes the displacements by at most about 0.2 cm⁻¹. A direct N–N spring matters more: 5 N/m raises the x displacements to 3.80 and 2.82 cm⁻¹. The real constant is probably far larger. Hartree–Fock force constants of small unrelaxed Si₂N₂ ring molecules (1.74 Å bonds, 89° at Si, small basis sets) give about −110 to −125 N/m between the x displacements of the two N atoms, 0.07 to 0.10 of the diagonal element. Added to the model as an off-diagonal term, this puts the x Raman line more than 100 cm⁻¹ above the infrared line and the lower mixed line between the two pure infrared lines, the strong-coupling pattern. The corresponding y constant is a few N/m, as large as B_y, with a sign that depends on the basis. The weak coupling found above belongs to the bond-spring model and should not be carried over to the real centre. Silicon isotopes matter as well. Relative to an all-²⁸Si cluster, one shared ²⁹Si or ³⁰Si lowers the y infrared line by 2.75 or 5.30 cm⁻¹, which is as large as the displacements caused by the coupling, or larger. With a ²⁸Si share of 92.2 %, both shared atoms are ²⁸Si in 85 % of the pairs. At 300 K the first excited y level has 2.4 % of the ground-state population, so hot bands that start from this level are weak. Modes of lower frequency are more strongly populated and may shift or broaden the lines, which the model does not treat. If the lines were much narrower than the 6 cm⁻¹ assumed here, displacements of 2 to 3 cm⁻¹ would be resolved, and the mixed pair would show its own two lines although the coupling had not changed.

Numerical values quoted here were computed with a short program.
